# Ewald Potential of a Periodic Point Charge in an Anisotropic Dielectric: a program that tests the result

```python
"""
Result under test: potential of a periodic point charge with neutralizing
background in a homogeneous anisotropic dielectric, in units q/(4 pi eps0):
  V(r) = sum_R erfc(g d_R) / (sqrt(det eps) d_R)
       + (4 pi/Vol) sum_{G!=0} exp(-G.eps.G/(4 g^2)) cos(G.r)/(G.eps.G)
       - pi/(Vol g^2),       d_R = sqrt((r-R).inv(eps).(r-R)).
At the charge its own isolated potential is removed: R=0 is omitted and
-2 g/sqrt(pi det eps) is added. The cell average of V is zero.
cell: lattice vectors as rows (nm); eps: relative permittivity tensor;
R, G: direct and reciprocal lattice vectors; g (gamma): splitting parameter
(1/nm); Vol: cell volume (nm^3). Potentials in these units are in 1/nm.
"""
import numpy as np
from scipy.constants import e, epsilon_0, pi
from scipy.integrate import quad
from scipy.special import erfc

COULOMB = e / (4 * pi * epsilon_0) * 1e9  # V nm for one elementary charge


def quadratic(vectors, tensor):
    return ((vectors @ tensor) * vectors).sum(axis=-1)


def lattice_points(rows, radius):
    dual = np.linalg.inv(rows).T
    limits = np.ceil(radius * np.linalg.norm(dual, axis=1)).astype(int)
    axes = [np.arange(-m, m + 1) for m in limits]
    integers = np.stack(np.meshgrid(*axes, indexing="ij"), -1).reshape(-1, 3)
    points = integers @ rows
    return points[(points**2).sum(axis=1) <= radius**2]


def reciprocal_points(cell, radius):
    points = lattice_points(2 * pi * np.linalg.inv(cell).T, radius)
    return points[(points**2).sum(axis=1) > 1e-16]


def default_gamma(cell, eps):
    volume = abs(np.linalg.det(cell))
    return np.sqrt(pi) * (np.sqrt(np.linalg.det(eps)) / volume) ** (1 / 3)


def ewald_parts(cell, eps, r, gamma=None, cut=6.0, metric=None):
    """Real-space, reciprocal, background and self parts, in 1/nm."""
    r = np.asarray(r, float)
    gamma = default_gamma(cell, eps) if gamma is None else gamma
    metric = np.linalg.inv(eps) if metric is None else metric
    volume, det = abs(np.linalg.det(cell)), np.linalg.det(eps)
    low, high = np.linalg.eigvalsh(eps)[[0, -1]]
    sites = lattice_points(cell, cut / gamma * np.sqrt(high)
                           + np.linalg.norm(r))
    d = np.sqrt(quadratic(r - sites, metric))
    d = d[d > 1e-12]
    real = (erfc(gamma * d) / d).sum() / np.sqrt(det)
    G = reciprocal_points(cell, 2 * cut * gamma / np.sqrt(low))
    g2 = quadratic(G, eps)
    recip = 4 * pi / volume * (np.exp(-g2 / (4 * gamma**2)) / g2
                               * np.cos(G @ r)).sum()
    background = -pi / (volume * gamma**2)
    at_charge = np.linalg.norm(r) == 0
    own = -2 * gamma / np.sqrt(pi * det) if at_charge else 0.0
    return np.array([real, recip, background, own])


def isolated(eps, r):
    return 1 / np.sqrt(np.linalg.det(eps)
                       * quadratic(np.asarray(r, float), np.linalg.inv(eps)))


def local_kernel(eps):
    return lambda k: 1 / quadratic(k, eps)


def fourier_potential(cell, eps, r, eta):
    """Defining Fourier series with regularizing factor exp(-eta G^2)."""
    G = reciprocal_points(cell, np.sqrt(30 / eta))
    weight = np.exp(-eta * (G**2).sum(axis=1)) / quadratic(G, eps)
    return 4 * pi / abs(np.linalg.det(cell)) * (weight * np.cos(G @ r)).sum()


def fourier_site(cell, kernel, eta):
    """Periodic Fourier sum minus isolated Fourier integral at the charge."""
    G = reciprocal_points(cell, np.sqrt(36 / eta))
    periodic = (kernel(G) * np.exp(-eta * (G**2).sum(axis=1))).sum()
    periodic /= abs(np.linalg.det(cell))
    t, wt = np.polynomial.legendre.leggauss(60)
    u, wu = np.polynomial.legendre.leggauss(40)
    k = 3 * (t + 1) / np.sqrt(eta)
    wk = 3 * wt / np.sqrt(eta) * k**2 * np.exp(-eta * k**2)
    phi = 2 * pi * np.arange(40) / 40
    s = np.sqrt(1 - u**2)
    n = np.stack([s[:, None] * np.cos(phi), s[:, None] * np.sin(phi),
                  u[:, None] + 0 * phi], axis=-1)
    values = kernel(k[:, None, None, None] * n)
    alone = np.einsum("i,j,ijk->", wk, wu, values) * 2 * pi / 40
    return 4 * pi * (periodic - alone / (2 * pi) ** 3)


def extrapolate(function, eta):
    """Remove the errors linear and quadratic in eta."""
    return (8 * function(eta / 4) - 6 * function(eta / 2)
            + function(eta)) / 3


# ---- Tests on a tilted tensor in a triclinic cell ----
cell_t = np.array([[1.0, 0, 0], [0.2, 1.1, 0], [-0.15, 0.25, 0.95]])
eps_t = np.array([[6.0, 1.2, -0.8], [1.2, 4.0, 0.7], [-0.8, 0.7, 3.0]])
inv_t, det_t = np.linalg.inv(eps_t), np.linalg.det(eps_t)
vol_t = abs(np.linalg.det(cell_t))
points = [np.array([0.5, 0.5, 0.5]) @ cell_t,
          np.array([0.45, 0.1, 0.4]) @ cell_t]

# Poisson summation of a tensor Gaussian
s_test, r_test = 0.02, points[1]
G = lattice_points(2 * pi * np.linalg.inv(cell_t).T, 30.0)
left = (np.exp(-s_test * quadratic(G, eps_t))
        * np.cos(G @ r_test)).sum() / vol_t
x = r_test - lattice_points(cell_t, 6.0)
right = (np.exp(-quadratic(x, inv_t) / (4 * s_test)).sum()
         / ((4 * pi * s_test) ** 1.5 * np.sqrt(det_t)))
assert abs(left - right) < 1e-10

# Integral over the Gaussian parameter
g_test, d_test = 1.7, 0.4
integral = quad(lambda s: (4 * pi * s) ** -1.5 * np.exp(-d_test**2 / (4 * s)),
                0, 1 / (4 * g_test**2), epsabs=1e-12, epsrel=1e-10)[0]
assert abs(integral - erfc(g_test * d_test) / (4 * pi * d_test)) < 1e-9

# Isolated potential from its Fourier integral: average over a great circle
direction = np.array([0.3, -0.5, 0.8])
direction /= np.linalg.norm(direction)
side = np.cross(direction, [1.0, 0, 0])
side /= np.linalg.norm(side)
other = np.cross(direction, side)
angle = 2 * pi * np.arange(400) / 400
circle = np.outer(np.cos(angle), side) + np.outer(np.sin(angle), other)
circle_mean = (1 / quadratic(circle, eps_t)).mean()
assert abs(circle_mean - isolated(eps_t, direction)) < 1e-12

# Complete potential against the defining Fourier series
ewald_values = [ewald_parts(cell_t, eps_t, r).sum() for r in points]
series_values = [extrapolate(lambda h, r=r: fourier_potential(
    cell_t, eps_t, r, h), 0.001) for r in points]
series_error = np.max(np.abs(np.subtract(ewald_values, series_values)))
assert series_error < 1e-5  # remaining error is cubic in eta

# Potential at the charge: two independent roads
site_t = ewald_parts(cell_t, eps_t, np.zeros(3)).sum()
site_fourier = extrapolate(
    lambda h: fourier_site(cell_t, local_kernel(eps_t), h), 0.004)
assert abs(site_t - site_fourier) < 1e-5
near = 1e-3 * direction
limit = ewald_parts(cell_t, eps_t, near).sum() - isolated(eps_t, near)
assert abs(limit - site_t) < 1e-5  # difference is quadratic in distance

# Independence of gamma, and its loss in two faulty formulas
g0 = default_gamma(cell_t, eps_t)
good, no_det, wrong_metric = [], [], []
for factor in (0.7, 1.0, 1.4):
    parts = ewald_parts(cell_t, eps_t, r_test, factor * g0)
    good.append(parts.sum())
    no_det.append(parts.sum() + parts[0] * (np.sqrt(det_t) - 1))
    wrong_metric.append(ewald_parts(cell_t, eps_t, r_test, factor * g0,
                                    metric=eps_t).sum())
assert np.ptp(good) < 1e-11
assert np.ptp(no_det) > 1e-2 and np.ptp(wrong_metric) > 1e-2

# ---- Worked example: rough parameters of layered hexagonal BN ----
a, c = 0.25, 0.67
static_in, static_out = 7.0, 3.5
electronic_in, electronic_out = 5.0, 3.0
eps = np.diag([static_in, static_in, static_out])
eps_fast = np.diag([electronic_in, electronic_in, electronic_out])


def supercell(n, m):
    return np.array([[n * a, 0, 0],
                     [-n * a / 2, n * a * np.sqrt(3) / 2, 0],
                     [0, 0, m * c]])


def correction(cell, tensor, **options):
    site = ewald_parts(cell, tensor, np.zeros(3), **options).sum()
    return -0.5 * COULOMB * site


cell = supercell(5, 2)
gamma = default_gamma(cell, eps)
main = correction(cell, eps)
check = -0.5 * COULOMB * extrapolate(
    lambda h: fourier_site(cell, local_kernel(eps), h), 0.004)
assert abs(main - check) < 1e-5
gamma_shift = max(abs(correction(cell, eps, gamma=f * gamma) - main)
                  for f in (0.7, 1.4))
cut_shift = abs(correction(cell, eps, cut=3.5) - main)
assert gamma_shift < 1e-10 and cut_shift < 1e-4
double = correction(supercell(10, 4), eps)
assert abs(double - main / 2) < 1e-10

# Effects left out of the point-charge, local, linear model
sigma = screening_length = 0.1
smeared = -0.5 * COULOMB * fourier_site(cell, local_kernel(eps), sigma**2)


def nonlocal_kernel(k):
    k2 = (k**2).sum(axis=-1)
    return 1 / (k2 + quadratic(k, eps - np.eye(3))
                * np.exp(-screening_length**2 * k2))


smeared_nonlocal = -0.5 * COULOMB * fourier_site(cell, nonlocal_kernel,
                                                 sigma**2)
eps_changed = np.diag([static_in, static_in, 1.1 * static_out])
in_plane_1nm = COULOMB * isolated(eps, [1.0, 0, 0])
field_near = in_plane_1nm / a**2 * 10  # 1 V/nm = 10 MV/cm
breakdown = 10.0
radius_breakdown = np.sqrt(in_plane_1nm * 10 / breakdown)

print("TRICLINIC TEST CELL (potentials in units q/(4 pi eps0))")
print(f"det eps: {det_t:.4f}")
for label, v, w in zip(("centre", "second point"), ewald_values,
                       series_values):
    print(f"V at {label}: Ewald {v:.6f}, Fourier {w:.6f} 1/nm")
print(f"V at charge: Ewald {site_t:.6f}, Fourier {site_fourier:.6f} 1/nm")
print(f"gamma spread (0.7 to 1.4), correct: {np.ptp(good):.1e} 1/nm")
print(f"gamma spread, determinant missing: {np.ptp(no_det):.4f} 1/nm")
print(f"gamma spread, eps for inverse: {np.ptp(wrong_metric):.4f} 1/nm")
cubic = ewald_parts(np.eye(3), np.eye(3), np.zeros(3)).sum()
print(f"cubic cell, eps=1: site potential times edge: {cubic:.6f}")
print("HEXAGONAL BN EXAMPLE, charge +1 e, 5x5x2 cell")
print(f"a, c: {a:.2f}, {c:.2f} nm")
print(f"supercell edges: {5*a:.2f}, {2*c:.2f} nm")
print(f"volume: {abs(np.linalg.det(cell)):.4f} nm^3")
print(f"static eps in, out: {static_in:.1f}, {static_out:.1f}")
print(f"electronic eps in, out: {electronic_in:.1f}, {electronic_out:.1f}")
print(f"det eps: {np.linalg.det(eps):.2f}")
print(f"sqrt(det eps): {np.sqrt(np.linalg.det(eps)):.4f}")
print(f"e/(4 pi eps0): {COULOMB:.6f} V nm")
print(f"effective eps, in plane: {1/isolated(eps, [1., 0, 0]):.4f}")
print(f"effective eps, along c: {1/isolated(eps, [0, 0, 1.]):.4f}")
for factor in (1.0, 1.4):
    parts = ewald_parts(cell, eps, np.zeros(3), factor * gamma)
    print(f"gamma: {factor*gamma:.4f} 1/nm; site parts in 1/nm:")
    print(f"  real {parts[0]:.6f}, reciprocal {parts[1]:.6f}")
    print(f"  background {parts[2]:.6f}, self {parts[3]:.6f}")
    print(f"  total {parts.sum():.6f}")
print(f"site potential: {-2*main:.5f} V")
print(f"image energy: {-main:.5f} eV")
print(f"correction to add: {main:.5f} eV")
print(f"same from Fourier sum minus integral: {check:.5f} eV")
print(f"largest gamma shift: {gamma_shift:.1e} eV")
print(f"shift, cutoff parameter 3.5 to 6: {cut_shift:.1e} eV")
for label, r in (("half edge in plane", cell[0] / 2),
                 ("half edge along c", cell[2] / 2)):
    print(f"V at {label}: {COULOMB*ewald_parts(cell, eps, r).sum():.5f} V")
print(f"correction, 10x10x4 cell: {double:.5f} eV")
print(f"correction, 5x5x6 cell: {correction(supercell(5, 6), eps):.5f} eV")
for label, mean in (("arithmetic", np.trace(eps) / 3),
                    ("geometric", np.linalg.det(eps) ** (1 / 3))):
    value = correction(cell, mean * np.eye(3))
    print(f"isotropic {label} mean eps {mean:.4f}: {value:.5f} eV")
print("EFFECTS LEFT OUT")
print(f"correction with frozen ions: {correction(cell, eps_fast):.5f} eV")
print(f"shift, out-of-plane eps +10%: "
      f"{1000*(correction(cell, eps_changed)-main):.2f} meV")
print(f"Gaussian width and screening length: {sigma:.2f} nm")
print(f"shift, Gaussian charge: {1000*(smeared-main):.2f} meV")
print(f"further shift, nonlocal screening: "
      f"{1000*(smeared_nonlocal-smeared):.2f} meV")
print(f"isolated field in plane at {a:.2f} nm: {field_near:.1f} MV/cm")
print(f"radius where it is {breakdown:.0f} MV/cm: {radius_breakdown:.3f} nm")
print("all assertions hold")
```

It prints:

```
TRICLINIC TEST CELL (potentials in units q/(4 pi eps0))
det eps: 60.8360
V at centre: Ewald -0.210709, Fourier -0.210709 1/nm
V at second point: Ewald -0.112286, Fourier -0.112286 1/nm
V at charge: Ewald -0.696773, Fourier -0.696773 1/nm
gamma spread (0.7 to 1.4), correct: 1.2e-16 1/nm
gamma spread, determinant missing: 2.5068 1/nm
gamma spread, eps for inverse: 0.3687 1/nm
cubic cell, eps=1: site potential times edge: -2.837297
HEXAGONAL BN EXAMPLE, charge +1 e, 5x5x2 cell
a, c: 0.25, 0.67 nm
supercell edges: 1.25, 1.34 nm
volume: 1.8132 nm^3
static eps in, out: 7.0, 3.5
electronic eps in, out: 5.0, 3.0
det eps: 171.50
sqrt(det eps): 13.0958
e/(4 pi eps0): 1.439965 V nm
effective eps, in plane: 4.9497
effective eps, along c: 7.0000
gamma: 3.4261 1/nm; site parts in 1/nm:
  real 0.021591, reciprocal 0.036545
  background -0.147602, self -0.295205
  total -0.384671
gamma: 4.7965 1/nm; site parts in 1/nm:
  real 0.001311, reciprocal 0.102612
  background -0.075307, self -0.413287
  total -0.384671
site potential: -0.55391 V
image energy: -0.27696 eV
correction to add: 0.27696 eV
same from Fourier sum minus integral: 0.27696 eV
largest gamma shift: 5.6e-17 eV
shift, cutoff parameter 3.5 to 6: 1.2e-08 eV
V at half edge in plane: 0.09976 V
V at half edge along c: -0.20176 V
correction, 10x10x4 cell: 0.13848 eV
correction, 5x5x6 cell: -0.14967 eV
isotropic arithmetic mean eps 5.8333: 0.28754 eV
isotropic geometric mean eps 5.5559: 0.30190 eV
EFFECTS LEFT OUT
correction with frozen ions: 0.37766 eV
shift, out-of-plane eps +10%: -3.44 meV
Gaussian width and screening length: 0.10 nm
shift, Gaussian charge: -6.19 meV
further shift, nonlocal screening: 6.21 meV
isolated field in plane at 0.25 nm: 46.5 MV/cm
radius where it is 10 MV/cm: 0.539 nm
all assertions hold
```
